# Linear Decay of the Mean Threshold Shift from Fixed Oxide Charge

## A uniform sheet of charge

A gate oxide of thickness $t$ and permittivity $\varepsilon$ fills the space between a two-dimensional channel at $z=0$ and a metal gate at $z=t$. Insert a uniform sheet of fixed charge, $\sigma$ per area, at $z=d$. By how much must the gate voltage change to leave the channel exactly as it was?

If the channel is unchanged, so are its potential, its charge and the field just above it. The field is therefore unchanged from the channel up to the sheet. At the sheet, Gauss's law makes $E_z$ jump by $\sigma/\varepsilon$, so between sheet and gate the field has changed by $\delta E_z=\sigma/\varepsilon$. Since the potential change is minus the integral of the field change,

$$\Delta V_T=-\int_d^t\frac{\sigma}{\varepsilon}\,dz=-\frac{\sigma(t-d)}{\varepsilon}. \tag{1}$$

A charge near the channel acts over the whole oxide thickness. A charge at the gate acts over no thickness, and its shift is zero. The sign is also visible: positive charge attracts electrons, so the gate must be made more negative to restore the channel.

This argument does not need a linear channel. The old state below the sheet still satisfies every equation there. It requires only that the channel's charge be set by its present potential, without memory, so that the old state can be recovered.

Real oxide charges are points, and the field of a point charge is uneven along the channel. Green's reciprocity shows that the same law survives for the average.

## Assumptions and theorem

Let $u(x,y,z)$ be the change in potential caused jointly by a point charge $q$ at depth $d$ and a gate-voltage change $\Delta V_T$. The assumptions are these.

1. The channel is a plane of area $A$. Its lateral size is much larger than the distance over which a charge's field spreads, in the oxide and in the substrate, or the structure repeats periodically sideways. Flux through the side walls then drops out.
2. The oxide and the substrate are uniform along $x$ and $y$. The substrate either ends on a back gate at fixed potential or is so thick that it carries no average field.
3. The channel responds linearly and uniformly: its charge per area changes by $-C_q\,u(x,y,0)$, with constant $C_q\ge0$.
4. The charge $q$ does not depend on the gate voltage.

A bar denotes the average over the area $A$. The threshold is restored when the average channel potential is restored, $\bar u(0)=0$. By assumption 3 the total channel charge is then restored too. For $C_q>0$ the two conditions are equivalent.

**Theorem.** Under these assumptions,

$$\boxed{\Delta V_T=-\frac{q\,(t-d)}{\varepsilon A}=-\frac{q}{A\,C_{ox}}\left(1-\frac dt\right)},\qquad C_{ox}=\frac{\varepsilon}{t}. \tag{2}$$

### Lemma 1: no average field enters the oxide from the channel

*If the threshold is restored, then $\bar u'(0^+)=0$, where the prime means $d/dz$.*

*Proof.* The substrate contains no added charge, so $\nabla\cdot(\varepsilon_s\nabla u)=0$ there. Averaging over $x$ and $y$ removes the lateral derivatives, because they integrate to side-wall fluxes. What remains is $(\varepsilon_s\bar u')'=0$: the average flux $\varepsilon_s\bar u'$ is constant in the substrate. With a back gate, $\bar u$ vanishes at both ends of the substrate, so this constant is zero. In a thick substrate it is zero by assumption 2.

Across the channel, Gauss's law for $D_z=-\varepsilon u'$ reads

$$-\varepsilon\bar u'(0^+)+\varepsilon_s\bar u'(0^-)=-C_q\bar u(0)=0 .$$

Since $\bar u'(0^-)=0$, also $\bar u'(0^+)=0$. $\square$

### Lemma 2: Green's second identity

*For two functions $u$ and $\psi$ in a volume with outward normal $n$,*

$$\int(\psi\nabla^2u-u\nabla^2\psi)\,dV=\oint(\psi\,\partial_nu-u\,\partial_n\psi)\,dS. \tag{3}$$

*Proof.* The product rule gives $\nabla\cdot(\psi\nabla u-u\nabla\psi)=\psi\nabla^2u-u\nabla^2\psi$, because the two terms $\nabla\psi\cdot\nabla u$ cancel. Integrate and apply the divergence theorem. A point charge is treated as the limit of a small smooth charge. $\square$

### Proof of the theorem

In the oxide, $\nabla^2u=-(q/\varepsilon)\,\delta(\mathbf r-\mathbf r_0)$, with $\mathbf r_0$ at depth $d$. For the second function take

$$\psi(z)=1-\frac zt .$$

This is the potential, per volt, of a simpler problem: channel at one volt, gate grounded, no oxide charge. It satisfies $\nabla^2\psi=0$. It vanishes at the gate, which removes the unknown gate charge from the identity.

The left side of (3) is

$$\int\psi\nabla^2u\,dV=-\frac q\varepsilon\,\psi(d)=-\frac q\varepsilon\left(1-\frac dt\right).$$

On the gate, the outward normal is $+z$, $\psi=0$, $\partial_n\psi=-1/t$ and $u=\Delta V_T$. Its contribution is

$$-\int u\,\partial_n\psi\,dS=+\frac{A\,\Delta V_T}{t}.$$

On the channel side, the outward normal is $-z$, so $\partial_nu=-\partial_zu$ and $\partial_n\psi=+1/t$, while $\psi=1$. Its contribution is

$$-A\,\bar u'(0^+)-\frac{A\,\bar u(0)}t=0 ,$$

by Lemma 1 and the threshold condition. The side walls contribute nothing, by assumption 1. Hence

$$-\frac q\varepsilon\left(1-\frac dt\right)=\frac{A\,\Delta V_T}{t},$$

and multiplication by $t/A$ gives (2). $\square$

Neither $C_q$ nor the substrate permittivity appears. They affect how far the channel potential moves before the gate corrects it, but they affect the charge's influence and the gate's influence in the same proportion.

## Where the induced charge goes

Reciprocity gives a second reading of the factor $1-d/t$. Ground both the gate and the channel, treating the channel as a conductor, and let $w$ be the potential of the oxide charge. Use (3) with the same $\psi$. The left side is unchanged. At the gate both $w$ and $\psi$ vanish; at the channel $w=0$ and $\psi=1$. Therefore

$$-\frac q\varepsilon\left(1-\frac dt\right)=-\int\partial_zw\,dS .$$

The surface charge density on the channel is $\varepsilon E_z=-\varepsilon\,\partial_zw$, so the right side is $Q_{ch}/\varepsilon$ and

$$Q_{ch}=-q\left(1-\frac dt\right). \tag{4}$$

The remaining $-qd/t$ sits on the gate. A gate change $\Delta V_T$ adds $-C_{ox}A\,\Delta V_T$ to the grounded channel. Setting $Q_{ch}-C_{ox}A\,\Delta V_T=0$ returns (2).

Equation (4) can be checked from the actual, uneven charge density. Repeated reflection in the two planes gives charges $+q$ at heights $h_n=d+2nt$ and $-q$ at $-h_n$, for all integers $n$. One such pair produces $E_z=-2qh_n/[4\pi\varepsilon(\rho^2+h_n^2)^{3/2}]$ on the channel at lateral distance $\rho$. Thus

$$\sigma_{ch}(\rho)=-\frac q{2\pi}\sum_n\frac{h_n}{(\rho^2+h_n^2)^{3/2}} .$$

The order of operations matters here. Integrated over an infinite plane, each term gives $-q$ times the sign of $h_n$. The sum from $-M$ to $M$ then has one more positive than negative term and gives $-q$, whatever the depth. The sum must be completed first and integrated over a finite disc. Doing this numerically out to $\rho=10t$ gives channel shares $-Q_{ch}/q$ of 0.80000, 0.50000 and 0.20000 for $d/t=0.2$, $0.5$ and $0.8$, as (4) requires.

## Extensions

**Many charges.** The problem is linear, so shifts add. With $N$ charges per area at one depth, $\Delta V_T=-qN(t-d)/\varepsilon$. For a volume density $\varrho(z)$,

$$\Delta V_T=-\frac1\varepsilon\int_0^t\varrho(z)(t-z)\,dz .$$

If the same $qN$ is spread evenly, $\varrho=qN/t$, and $\int_0^t(t-z)\,dz=t^2/2$ gives $-qNt/(2\varepsilon)$. This is half the shift of the same charge placed at the channel.

**Layered oxide.** Let $\varepsilon$ depend on $z$, and define $1/C=\int_0^tdz/\varepsilon$. The comparison potential becomes $\psi(z)=C\int_z^tdz'/\varepsilon(z')$, for which $\varepsilon\psi'=-C$ is constant. Repeating the proof with $\nabla\cdot(\varepsilon\nabla u)=-q\delta(\mathbf r-\mathbf r_0)$ gives $-q\psi(d)=AC\,\Delta V_T$, or

$$\Delta V_T=-\frac qA\int_d^t\frac{dz}{\varepsilon(z)} . \tag{5}$$

Only the layers between charge and gate enter. A thin gap between channel and oxide leaves the shift in volts unchanged. The decay is linear within each layer, with a different slope in each.

**Patchy channel.** Suppose $C_q$ varies along the channel, and define the threshold by the total channel charge. A single charge need no longer obey (2), because the gate and the charge favour different patches. Now average over the lateral position of the charge. By linearity, the average response is that of a uniform sheet of density $q/A$. For the sheet, (1) restores the channel everywhere. Since the gate's own effect on the total charge is the same for each position, the position-averaged shift is again (2), or (5) for layers.

A finite-difference calculation with line charges tested this. The periodic cell was 24 grid steps wide. Above a substrate of 10 steps and relative permittivity 3.9 lay 8 oxide steps of permittivity 7 and 12 of permittivity 18. With a uniform channel capacitance, each lateral position gave (5). When the capacitance varied sinusoidally between 0.2 and 3.8, in units of $\varepsilon_0$ per grid step, a charge 4 steps above the channel gave between 0.891 and 1.100 times (5), depending on its position. The average over positions agreed with (5) to within one part in $10^8$.

## Example: a monolayer channel under a hafnia gate oxide

Take a 10 nm HfO₂ top-gate oxide of relative permittivity 18 and a thick SiO₂ substrate of relative permittivity 3.9, at 300 K. Let the oxide hold $10^{12}$ positive elementary charges per cm². These are rough typical values. The capacitance and sheet charge are

$$C_{ox}=\frac{18\,\varepsilon_0}{10\ \text{nm}}=1.594\ \mu\text{F/cm}^2,\qquad qN=0.1602\ \mu\text{C/cm}^2 .$$

At the channel the shift is $-0.1602/1.594=-0.1005$ V, or $-100.5$ mV. It shrinks in magnitude by 10.05 mV for each nanometre moved towards the gate:

| Depth from channel (nm) | Mean shift (mV) |
|---|---|
| 0 | −100.5 |
| 2 | −80.4 |
| 5 | −50.3 |
| 8 | −20.1 |
| 10 | 0 |

A channel 100 nm long and 1000 nm wide lies under 1000 charges on average. At 5 nm depth, each contributes $-50.26/1000=-0.0503$ mV on average over its lateral position. If the number of charges fluctuates from device to device as for independent random placement, its rms scatter is $\sqrt{1000}$, and the mean shift scatters by $50.26/\sqrt{1000}=1.59$ mV.

## Where the average is not enough

Below threshold, the electron density in a nondegenerate channel varies as $e^{\varphi/V_{th}}$, with $V_{th}=k_BT/q=25.85$ mV. Assumption 3 then fails for point charges: a bump in potential adds more electrons than an equal dip removes. The size of this effect follows from the same reciprocity.

**One charge.** Let $v(\rho)$ be the channel potential of one charge with the gate grounded and screening by the channel neglected. For in-plane wave number $k$, its Fourier component $\varphi(z)$ obeys $\varphi''-k^2\varphi=-(q/\varepsilon)\delta(z-d)$ in the oxide. Multiply by $\psi_k=\sinh k(t-z)/\sinh kt$, which satisfies $\psi_k''=k^2\psi_k$, $\psi_k(0)=1$ and $\psi_k(t)=0$. Integrating by parts twice from $0$ to $t$, with $\varphi(t)=0$, gives

$$-\varphi'(0^+)-k\coth(kt)\,\varphi(0)=-\frac q\varepsilon\,\psi_k(d).$$

In the thick substrate $\varphi=\varphi(0)e^{kz}$, so continuity of flux gives $\varepsilon\varphi'(0^+)=\varepsilon_sk\varphi(0)$. Hence

$$v_k=\varphi(0)=\frac{q\,\sinh k(t-d)/\sinh kt}{k\,(\varepsilon\coth kt+\varepsilon_s)} .$$

As $k\to0$ this tends to $q(t-d)/\varepsilon$, which is therefore the value of $\int v\,d^2\rho$. The theorem is the zero-wave-number part of the problem.

**Many random charges.** Place $NA$ charges independently and uniformly. The average of $e^{\varphi/V_{th}}$ is a product of equal factors,

$$\left[1+\frac1A\int\left(e^{v/V_{th}}-1\right)d^2\rho\right]^{NA}\to\exp\left[N\int\left(e^{v/V_{th}}-1\right)d^2\rho\right]$$

for large $A$. With a thick substrate, a gate change $\Delta V$ raises the depleted channel uniformly by $\Delta V$. Restoring the average electron density therefore requires

$$\Delta V=-\frac{qN(t-d)}\varepsilon-V_{th}N\int\left(e^{v/V_{th}}-1-\frac v{V_{th}}\right)d^2\rho . \tag{6}$$

Since $e^x\ge1+x$, the extra term is never positive: for positive charges in an n-channel device it enlarges the shift.

For the example, the extra shift is $-5.45$ mV at 5 nm depth. Direct sampling of 200,000 random arrangements in a disc of radius 30 nm gave $-5.47$ mV. At 2 nm depth the extra shift is $-27.6$ mV, which makes the total $-108.0$ mV. This exceeds in magnitude the mean shift of charges right at the channel, so the threshold defined by average subthreshold density does not follow the straight line.

The reason is visible in the expansion of (6). Its first correction is $-N\int v^2d^2\rho/(2V_{th})$. For independent charges $N\int v^2d^2\rho$ is the variance of the channel potential, so this correction is $-v_{rms}^2/(2V_{th})$. The rms potential is 15.8 mV at 5 nm and 30.6 mV at 2 nm. The quadratic term alone gives about $-4.8$ and $-18$ mV; higher powers supply the rest. At 2 nm the peak potential of one charge, 57.1 mV, is more than twice $V_{th}$, so a low-order expansion is poor. Equation (6) restores the density averaged over all arrangements. At 2 nm that average draws on rare clusters of charges, so a single finite device typically shows a smaller extra shift: a few periodic cells 160 nm on a side gave roughly $-22$ mV.

These are classical estimates for a channel well below threshold. They omit the spread of the electron's wave function and two effects that weaken the bumps. A monolayer with an in-plane sheet polarizability of $8\ \text{nm}\times\varepsilon_0$, a rough value for a semiconducting monolayer, would reduce the extra shift to about $-23$ mV at 2 nm and $-5.0$ mV at 5 nm. Without that polarizability, linear screening by $10^{11}$ channel electrons per cm² would reduce it to about $-19$ and $-3.6$ mV. With this linear screening the total at 2 nm would be about $-99$ mV, slightly smaller in magnitude than the mean shift of charges right at the channel. Linear screening is itself a rough approximation there, because the peak potential of a single charge is not small beside $V_{th}$. Electrons that gather exponentially at the bumps screen them more strongly: in periodic cells 160 nm on a side, self-consistent screening made the extra shift at 2 nm about 2 mV smaller in magnitude than linear screening did. All these estimates concern average density; current through an uneven channel is a different average.

## Other limits in a real device

**Edges.** For a charge at 5 nm depth, 99.2% of the charge induced on a wide, grounded, conducting channel lies within 20 nm laterally. In a conducting channel 100 nm long, a charge more than 20 nm from both contacts thus induces nearly the same channel charge as under a wide plane. Charges closer to a contact share flux with it. The figure does not apply below threshold: the field of a charge then also spreads through the substrate, and its potential reaches further along the channel. In a two-dimensional estimate with line charges at 5 nm depth, an unscreened channel 100 nm long and thin contacts at fixed potential in the channel plane, the shift that restores the average channel potential is about 1.1 times the wide-plane value for a charge at mid-channel and about 0.4 times for one 2 nm from a contact. These factors depend on the shape of the contacts. With such thin contacts, a uniform sheet that extends over them as well as over the channel still follows (1). A channel whose length is comparable to $t$ violates assumption 1.

**Charges that are not fixed.** A defect level aligned with occupied or empty channel states can exchange electrons by tunnelling. Under a barrier of height $\phi_b$ the amplitude decays as $e^{-\kappa z}$, with $\kappa=\sqrt{2m\phi_b}/\hbar$. A rough barrier of 2 eV and a mass of 0.2 electron masses give $\kappa=3.24$ nm⁻¹. With an assumed attempt time $\tau_0=10^{-13}$ s, the time $\tau_0e^{2\kappa d}$ is about $4\times10^{-8}$ s at 2 nm and of order 10 s at 5 nm. Such a defect can change its charge during a slow gate sweep, and the theorem then holds only for the charge present at each moment. Formula (2) with constant $q$ needs defect levels far from alignment, or exchange much slower than the gate sweep, on the gate side as well.

**Comparison with practice.** The mean shift scales with the charge density: ten times the density would give about $-1$ V at the channel. The charge sheet changes the oxide field by $qN/\varepsilon=0.101$ MV/cm, small beside a rough breakdown field of a few MV/cm. For the example's numbers, the assumption whose failure has been sized in millivolts is the linear response: in the unscreened estimate it moves the subthreshold result by about a tenth at 5 nm and a third at 2 nm, relative to the mean shift. Bias-dependent trapping can matter as much, since a defect that gains or loses one elementary charge changes its contribution by the full single-charge shift. The numerical output follows this text.

## Numbers as computed

```
INPUTS (rough typical values)
oxide thickness = 10.0 nm
relative permittivity, oxide = 18.0
relative permittivity, substrate = 3.9
fixed charges per area = 1.00e+12 cm^-2
channel length, width = 100, 1000 nm
temperature = 300 K
MEAN THRESHOLD SHIFT
oxide capacitance = 1.594 uF/cm^2
sheet charge = 0.1602 uC/cm^2
depth  0 nm: shift = -100.53 mV
depth  2 nm: shift = -80.42 mV
depth  5 nm: shift = -50.26 mV
depth  8 nm: shift = -20.11 mV
depth 10 nm: shift = -0.00 mV
slope = 10.053 mV per nm
one charge at 5 nm: shift = -0.0503 mV
mean number of charges = 1000
rms scatter from number, 5 nm = 1.59 mV
CHECKS
image-series channel share, 2 nm = 0.80000
image-series channel share, 5 nm = 0.50000
image-series channel share, 8 nm = 0.20000
patchy channel, shift/formula: min = 0.891
patchy channel, shift/formula: max = 1.100
sampled extra shift, 5 nm = -5.47 mV
NEGLECTED EFFECTS
part of induced charge within 20 nm, depth 5 nm = 0.9921
thermal voltage = 25.85 mV
depth 2 nm: peak one-charge potential = 57.1 mV
depth 2 nm: rms channel potential = 30.6 mV
depth 2 nm: extra subthreshold shift = -27.62 mV
depth 5 nm: peak one-charge potential = 16.7 mV
depth 5 nm: rms channel potential = 15.8 mV
depth 5 nm: extra subthreshold shift = -5.45 mV
tunnel barrier = 2.0 eV, mass = 0.2 m_e
attempt time = 1e-13 s
amplitude decay rate = 3.24 per nm
depth 2 nm: tunnelling time = 4.3e-08 s
depth 5 nm: tunnelling time = 1.2e+01 s
field step at charge sheet = 0.101 MV/cm
```
